# Profile-Likelihood and Normal-Error Intervals for Extrapolated Dielectric Lifetime: a program that tests the result

```python
"""Result under test: for censored Weibull breakdown times with a power-law
voltage dependence, the profile-likelihood set for the log use lifetime theta
is one interval, obtained from concave maximizations; its coverage is compared
with that of the normal-error interval theta_hat +- 1.96 se.
Symbols: y = ln(time/s), dead = 1 for a failure and 0 for a censored unit,
u = ln(V/V_use), sigma = 1/(Weibull slope), n = voltage exponent,
z = (y - ln eta_use + n u)/sigma, theta = ln eta_use + sigma*w,
w = ln(-ln(1-p)*A_test/A_use), kappa = 1/sigma, alpha = kappa*ln eta_use,
nu = kappa*n. All lifetimes are in seconds unless labelled otherwise.
"""
import numpy as np
from scipy import constants, integrate, optimize, stats
from scipy.special import gamma

# Rough typical values for a thin HfO2/SiO2 gate stack
slope, n_true, eta_ref = 1.1, 38.0, 2000.0
V_stress = np.array([2.00, 2.15, 2.30])
V_ref, V_use, t_censor = 2.15, 1.0, 1.0e4
area_test, area_use, p_fail = 1e-6, 1e-2, 1e-4
sigma = 1 / slope
u_levels, u_ref = np.log(V_stress / V_use), np.log(V_ref / V_use)
w = np.log(-np.log1p(-p_fail) * area_test / area_use)
log_eta_use = np.log(eta_ref) + n_true * u_ref
theta_true = log_eta_use + sigma * w
log_eta_levels = log_eta_use - n_true * u_levels
crit, z975 = stats.chi2.ppf(0.95, 1), stats.norm.ppf(0.975)
year = constants.Julian_year


def log_likelihood(phi, design, offset, dead):
    z = (design @ phi[:, :, None])[:, :, 0] + offset
    kappa = np.maximum(phi[:, 0], 1e-300)
    value = (dead * (np.log(kappa)[:, None] + z)).sum(1)
    value = value - np.exp(np.minimum(z, 600)).sum(1)
    return np.where(phi[:, 0] > 0, value, -np.inf), z


def maximize(design, offset, dead, phi):
    """Damped Newton ascent of many concave log-likelihoods at once."""
    failures = dead.sum(1)
    value, z = log_likelihood(phi, design, offset, dead)
    for _ in range(200):
        e = np.exp(np.minimum(z, 600))
        grad = ((dead - e)[:, None, :] @ design)[:, 0, :]
        grad[:, 0] += failures / phi[:, 0]
        info = (design * e[:, :, None]).transpose(0, 2, 1) @ design
        info[:, 0, 0] += failures / phi[:, 0] ** 2
        step = np.linalg.solve(info, grad[:, :, None])[:, :, 0]
        gain = (grad * step).sum(1)
        if gain.max() < 1e-10:
            return phi, value, info
        fraction = np.ones(len(phi))
        for _ in range(60):
            trial = phi + fraction[:, None] * step
            new_value, new_z = log_likelihood(trial, design, offset, dead)
            bad = ~(new_value >= value + 0.1 * fraction * gain - 1e-9)
            if not bad.any():
                break
            fraction[bad] *= 0.5
        phi, value, z = trial, new_value, new_z
    raise RuntimeError("Newton ascent did not converge")


def full_fit(y, dead, u):
    """Maximum-likelihood fit; returns phi, log-likelihood, theta and se."""
    ones = np.ones_like(u)
    regressors = np.column_stack([ones, -u])
    coef = y @ np.linalg.pinv(regressors).T
    spread = (y - coef @ regressors.T).std(axis=1)
    kappa = 1.28 / spread
    start = np.column_stack([kappa, kappa * coef[:, 0] + np.euler_gamma,
                             kappa * coef[:, 1]])
    design = np.stack([y, np.broadcast_to(-ones, y.shape),
                       np.broadcast_to(u, y.shape)], axis=2)
    phi, value, info = maximize(design, 0.0, dead, start)
    theta = (phi[:, 1] + w) / phi[:, 0]
    g = np.column_stack([-theta / phi[:, 0], 1 / phi[:, 0], 0 * theta])
    se = np.sqrt((g * np.linalg.solve(info, g[:, :, None])[:, :, 0]).sum(1))
    return phi, value, theta, se


def deviance(theta, fit, y, dead, u):
    """Twice the drop of the profile log-likelihood at a fixed theta."""
    theta = np.broadcast_to(theta, (len(y),))
    kappa = fit[0][:, 0]
    nu = (-np.euler_gamma - w - kappa * (y.mean(1) - theta)) / u.mean()
    design = np.stack([y - theta[:, None], np.broadcast_to(u, y.shape)], 2)
    best = maximize(design, w, dead, np.column_stack([kappa, nu]))[1]
    return 2 * (fit[1] - best)


def profile_interval(fit, y, dead, u):
    ends = []
    for sign in (-1, 1):
        inner, outer = np.zeros(len(y)), 2 * fit[3]
        for _ in range(60):
            short = deviance(fit[2] + sign * outer, fit, y, dead, u) < crit
            if not short.any():
                break
            inner = np.where(short, outer, inner)
            outer = np.where(short, 1.5 * outer, outer)
        assert not short.any()
        for _ in range(34):
            mid = (inner + outer) / 2
            inside = deviance(fit[2] + sign * mid, fit, y, dead, u) < crit
            inner = np.where(inside, mid, inner)
            outer = np.where(inside, outer, mid)
        ends.append(fit[2] + sign * (inner + outer) / 2)
    return ends


def simulate(rng, log_eta, per_level, count):
    shape = (count, len(log_eta) * per_level)
    y = np.repeat(log_eta, per_level) + sigma * np.log(rng.exponential(size=shape))
    dead = (y < np.log(t_censor)).astype(float)
    y = np.minimum(y, np.log(t_censor))
    by_level = dead.reshape(count, len(log_eta), per_level).sum(2)
    usable = ((by_level > 0).sum(1) >= 2) & (by_level.max(1) >= 2)
    return y[usable], dead[usable]


def coverage_run(rng, log_eta, target, per_level, count):
    y, dead = simulate(rng, log_eta, per_level, count)
    u = np.repeat(u_levels, per_level)
    fit = full_fit(y, dead, u)
    dev = deviance(target, fit, y, dead, u)
    error, se = fit[2] - target, fit[3]
    return dict(y=y, dead=dead, u=u, fit=fit, dev=dev, error=error, se=se,
                profile=np.mean(dev <= crit),
                normal=np.mean(np.abs(error) <= z975 * se),
                p_high=np.mean((dev > crit) & (error > 0)),
                p_low=np.mean((dev > crit) & (error < 0)),
                n_high=np.mean(error > z975 * se),
                n_low=np.mean(error < -z975 * se))


# Area rule: failed fraction of products from the test-area survival
log_surv = stats.weibull_min.logsf(np.exp(theta_true), slope,
                                   scale=np.exp(log_eta_use))
assert abs(-np.expm1(area_use / area_test * log_surv) / p_fail - 1) < 1e-8

print("INPUTS (rough typical HfO2/SiO2 stack)")
print(f"Weibull slope {slope}, voltage exponent {n_true:.0f}, "
      f"scale at {V_ref} V {eta_ref:.0f} s")
print(f"use voltage {V_use} V, censoring time {t_censor:.0f} s")
print(f"test area {area_test:.0e} cm2, product area {area_use:.0e} cm2, "
      f"failed fraction {p_fail:.0e}")
print(f"w = {w:.4f}; chi-square limit {crit:.4f}; normal factor {z975:.4f}")
print(f"true theta {theta_true:.3f} = {np.exp(theta_true)/year:.2f} years")
for V, le in zip(V_stress, log_eta_levels):
    prob = -np.expm1(-(t_censor / np.exp(le)) ** slope)
    print(f"{V:.2f} V: scale {np.exp(le):.0f} s, "
          f"failure probability before censoring {100*prob:.1f} %")

# One data set, rounded so that the printed times are the analysed times
per = 10
y1, dead1 = simulate(np.random.default_rng(7), log_eta_levels, per, 1)
assert len(y1) == 1
times = np.array([float(f"{t:.4g}") for t in np.exp(y1[0])])
y1, u1 = np.log(times)[None, :], np.repeat(u_levels, per)
volts1, failed = np.repeat(V_stress, per), dead1[0] > 0
print("ONE DATA SET")
for V in V_stress:
    chosen = np.sort(times[(volts1 == V) & failed])
    print(f"{V:.2f} V, {per-len(chosen)} censored, failures (s):",
          " ".join(f"{t:.4g}" if t < 1e4 else f"{t:.0f}" for t in chosen))
fit1 = full_fit(y1, dead1, u1)
kap, alp, nu1 = fit1[0][0]
th1, se1 = fit1[2][0], fit1[3][0]
low1, high1 = [end[0] for end in profile_interval(fit1, y1, dead1, u1)]


# Independent likelihood: library densities and other coordinates
def negative_ll(log_eta_ref, n, s):
    scale = np.exp(log_eta_ref - n * np.log(volts1 / V_ref))
    return -(stats.weibull_min.logpdf(times[failed], 1 / s,
                                      scale=scale[failed]).sum()
             + stats.weibull_min.logsf(times[~failed], 1 / s,
                                       scale=scale[~failed]).sum())


def simplex(function, start):
    for _ in range(3):
        res = optimize.minimize(function, start, method="Nelder-Mead",
                                options=dict(xatol=1e-8, fatol=1e-10,
                                             maxiter=3000))
        start = res.x
    return res


free = simplex(lambda q: negative_ll(q[0], 10 * q[1], np.exp(q[2])),
               [np.log(eta_ref), n_true / 10, np.log(sigma)])
theta_free = free.x[0] + 10 * free.x[1] * u_ref + np.exp(free.x[2]) * w
assert abs(theta_free - th1) < 1e-3
for end in (low1, high1):
    def fixed(q, end=end):
        s = np.exp(q[1])
        return negative_ll(q[0], (end - s * w - q[0]) / u_ref, s)
    bound = simplex(fixed, [free.x[0], free.x[2]])
    assert abs(2 * (bound.fun - free.fun) - crit) < 1e-4

# Standard error from a finite-difference Hessian in (ln eta_ref, n, sigma)
point = np.array([alp / kap - nu1 / kap * u_ref, nu1 / kap, 1 / kap])
h = np.diag([1e-3, 5e-2, 1e-3])
hess = np.array([[sum(a * b * negative_ll(*(point + a * h[i] + b * h[j]))
                      for a in (-1, 1) for b in (-1, 1))
                  / (4 * h[i, i] * h[j, j]) for j in range(3)]
                 for i in range(3)])
c = np.array([1.0, u_ref, w])
assert abs(np.sqrt(c @ np.linalg.solve(hess, c)) / se1 - 1) < 2e-3
eps = 0.02 * se1
curved = sum(deviance(th1 + s * eps, fit1, y1, dead1, u1)[0] for s in (-1, 1))
assert abs(curved / 2 / 0.02 ** 2 - 1) < 5e-3

print(f"fit: slope {kap:.3f}, exponent {nu1/kap:.2f}, "
      f"scale at {V_ref} V {np.exp(point[0]):.0f} s")
print(f"theta_hat {th1:.3f}, se {se1:.3f}, "
      f"lifetime {np.exp(th1)/year:.3g} years")
for name, lo, hi in (("normal-error", th1 - z975 * se1, th1 + z975 * se1),
                     ("profile", low1, high1)):
    print(f"{name} interval: theta {lo:.3f} to {hi:.3f}; "
          f"{np.exp(lo)/year:.3g} to {np.exp(hi)/year:.3g} years")
print(f"deviance at true theta "
      f"{deviance(theta_true, fit1, y1, dead1, u1)[0]:.3f}")
print(f"normal error on linear time: lower limit "
      f"{np.exp(th1)/year*(1-z975*se1):.3g} years")

# Coverage
count, rng, runs = 6000, np.random.default_rng(20), {}
print(f"COVERAGE in %, {count} samples per row, Monte Carlo error about "
      f"{100*np.sqrt(0.05*0.95/count):.2f}")
print("(misses: optimistic = interval above truth / pessimistic = below)")
for m in (5, 10, 20, 40):
    r = coverage_run(rng, log_eta_levels, theta_true, m, count)
    print(f"{m} per voltage, {len(r['y'])} usable: "
          f"profile {100*r['profile']:.2f} "
          f"({100*r['p_high']:.2f}/{100*r['p_low']:.2f}), "
          f"normal {100*r['normal']:.2f} "
          f"({100*r['n_high']:.2f}/{100*r['n_low']:.2f})")
    runs[m] = r
    if m != 10:
        for key in ("y", "dead", "fit"):
            del r[key]
assert abs(runs[5]["profile"] - 0.95) < abs(runs[5]["normal"] - 0.95)
assert abs(runs[40]["profile"] - 0.95) < 0.02
assert abs(runs[40]["normal"] - 0.95) < 0.03

r = runs[10]
kappa_hat = r["fit"][0][:, 0]
rescaled = r["se"] * kappa_hat * sigma
print("DETAILS for 10 per voltage")
print(f"mean sigma_hat/sigma {np.mean(1/(kappa_hat*sigma)):.3f}, "
      f"mean theta error {r['error'].mean():.3f}, "
      f"rms {np.sqrt(np.mean(r['error']**2)):.3f}")
print(f"correlation of theta_hat with se "
      f"{np.corrcoef(r['error'], r['se'])[0, 1]:.3f}")
print(f"normal misses with se rescaled to true sigma: optimistic "
      f"{100*np.mean(r['error'] > z975*rescaled):.2f} %, pessimistic "
      f"{100*np.mean(r['error'] < -z975*rescaled):.2f} %")
print(f"simulated 95 % point of the deviance {np.quantile(r['dev'], 0.95):.3f}")
linear = np.abs(np.exp(-r["error"]) - 1) <= z975 * r["se"]
print(f"normal error on linear time: coverage {100*linear.mean():.2f} %, "
      f"negative lower limit in {100*np.mean(z975*r['se'] > 1):.2f} %")

# Explicit endpoints must reproduce the two-fit coverage decision
k = 400
ys, ds, us = r["y"][:k], r["dead"][:k], r["u"]
fs = full_fit(ys, ds, us)
lo, hi = profile_interval(fs, ys, ds, us)
dev_s = deviance(theta_true, fs, ys, ds, us)
assert np.array_equal((lo <= theta_true) & (theta_true <= hi), dev_s <= crit)
print(f"median arms in theta, {k} samples: profile lower "
      f"{np.median(fs[2]-lo):.3f}, upper {np.median(hi-fs[2]):.3f}; "
      f"normal {z975*np.median(fs[3]):.3f}")

# Equivariance: another scale, exponent and slope give the same deviance
c0, c1, s = 3.0, -5.0, 0.7
y_new = c0 + c1 * us + s * ys
f_new = full_fit(y_new, ds, us)
dev_new = deviance(c0 + s * theta_true, f_new, y_new, ds, us)
assert np.max(np.abs(dev_new - dev_s)) < 1e-6

# Neglected effects, as shifts of the natural log of the lifetime
print("NEGLECTED EFFECTS (shifts of theta)")
gam = n_true / V_ref
log_eta_exp = np.log(eta_ref) - gam * (V_stress - V_ref)
shift_exp = gam * (V_ref - V_use) - n_true * u_ref
wrong = coverage_run(rng, log_eta_exp, theta_true + shift_exp, 10, count)
assert wrong["profile"] < r["profile"] and wrong["normal"] < r["normal"]
print(f"exponential law, {gam:.2f} per V: shift {shift_exp:.2f}, "
      f"lifetime factor {np.exp(shift_exp):.2e}")
print(f"largest difference of the two laws at the stress voltages "
      f"{np.max(np.abs(log_eta_exp-log_eta_levels)):.3f}")
print(f"coverage if the exponential law is true: profile "
      f"{100*wrong['profile']:.2f} %, normal {100*wrong['normal']:.2f} %")

# Second stage: exponential growth time, mean = growth * first-stage scale
growth, F_small = 0.1, -np.expm1(-np.exp(w))


def two_stage_cdf(t):
    first = t ** slope
    return integrate.quad(lambda v: first * np.exp(-first * v) * -np.expm1(
        -t * (1 - v ** (1 / slope)) / growth), 0, 1, epsabs=0, epsrel=1e-9)[0]


log_t2 = optimize.brentq(lambda q: np.log(two_stage_cdf(np.exp(q)) / F_small),
                         -18, -2)
factor = gamma(1 + slope) * gamma(2) / gamma(2 + slope)
log_t2_series = np.log(F_small * growth / factor) / (1 + slope)
assert abs(log_t2 - log_t2_series) < 2e-3
print(f"progressive second stage, mean {growth} of the scale: shift "
      f"{log_t2-sigma*w:+.2f}")

resistance, J_ref, J_power = 100.0, 100.0, 6
V_lost = resistance * area_test * J_ref * (V_stress / V_ref) ** J_power
line = np.polyfit(np.log(V_stress), -n_true * np.log(V_stress - V_lost), 1)
shift_R = np.polyval(line, np.log(V_use)) + n_true * np.log(V_use)
print(f"series resistance {resistance:.0f} ohm, {J_ref:.0f} A/cm2 at {V_ref} V "
      f"rising as V^{J_power}: loss {1000*V_lost[1]:.1f} mV, shift {shift_R:+.2f}")
E_act, T, dT = 0.6, 398.0, 2.0
k_eV = constants.k / constants.e
shift_T = E_act / k_eV * (1 / T - 1 / (T + dT))
print(f"temperature error {dT:.0f} K at {T:.0f} K, activation energy "
      f"{E_act} eV: shift size {shift_T:.3f}")
print("tests ok")
```

It prints:

```
INPUTS (rough typical HfO2/SiO2 stack)
Weibull slope 1.1, voltage exponent 38, scale at 2.15 V 2000 s
use voltage 1.0 V, censoring time 10000 s
test area 1e-06 cm2, product area 1e-02 cm2, failed fraction 1e-04
w = -18.4206; chi-square limit 3.8415; normal factor 1.9600
true theta 19.943 = 14.52 years
2.00 V: scale 31229 s, failure probability before censoring 24.9 %
2.15 V: scale 2000 s, failure probability before censoring 99.7 %
2.30 V: scale 154 s, failure probability before censoring 100.0 %
ONE DATA SET
2.00 V, 8 censored, failures (s): 464 7444
2.15 V, 0 censored, failures (s): 509.3 694 766.8 1144 1513 1787 1817 2134 3558 5667
2.30 V, 0 censored, failures (s): 4.832 11.96 14.64 78.39 85.28 86.06 122 179.3 185.2 315.2
fit: slope 1.131, exponent 41.91, scale at 2.15 V 1953 s
theta_hat 23.371, se 3.842, lifetime 448 years
normal-error interval: theta 15.842 to 30.901; 0.24 to 8.34e+05 years
profile interval: theta 14.921 to 30.640; 0.0957 to 6.42e+05 years
deviance at true theta 0.736
normal error on linear time: lower limit -2.92e+03 years
COVERAGE in %, 6000 samples per row, Monte Carlo error about 0.28
(misses: optimistic = interval above truth / pessimistic = below)
5 per voltage, 6000 usable: profile 91.55 (7.10/1.35), normal 88.98 (10.48/0.53)
10 per voltage, 6000 usable: profile 93.40 (4.85/1.75), normal 92.52 (6.48/1.00)
20 per voltage, 6000 usable: profile 94.88 (3.65/1.47), normal 94.57 (4.50/0.93)
40 per voltage, 6000 usable: profile 95.07 (3.27/1.67), normal 94.67 (3.92/1.42)
DETAILS for 10 per voltage
mean sigma_hat/sigma 0.951, mean theta error 1.008, rms 4.009
correlation of theta_hat with se -0.094
normal misses with se rescaled to true sigma: optimistic 2.78 %, pessimistic 1.77 %
simulated 95 % point of the deviance 4.376
normal error on linear time: coverage 79.10 %, negative lower limit in 100.00 %
median arms in theta, 400 samples: profile lower 7.987, upper 6.693; normal 7.044
NEGLECTED EFFECTS (shifts of theta)
exponential law, 17.67 per V: shift -8.76, lifetime factor 1.57e-04
largest difference of the two laws at the stress voltages 0.097
coverage if the exponential law is true: profile 33.97 %, normal 25.13 %
progressive second stage, mean 0.1 of the scale: shift +7.23
series resistance 100 ohm, 100 A/cm2 at 2.15 V rising as V^6: loss 10.0 mV, shift -0.50
temperature error 2 K at 398 K, activation energy 0.6 eV: shift size 0.087
tests ok
```
